Weibull Slopes of Ramped and Constant-Voltage Breakdown under Cumulative Damage

A lifetime projection for a thin insulator needs the Weibull slope of the breakdown times, because that slope fixes how far the time to a small failure fraction lies below the characteristic time. The slope can be measured by holding many devices at constant voltage, which is slow, or by ramping the voltage until each device breaks, which takes about half a minute per device in the example below. The practical decision is whether the ramp data can replace the constant-voltage data, and by what number the ramp slope must then be divided. For cumulative damage with a power-law lifetime that number is n + 1, where n is the voltage exponent, under conditions that the derivation makes visible.

Let F be the fraction of devices that have broken. At constant voltage V the breakdown times are taken to follow

F(t) = 1 − exp[−(t/τ)^β],  (1)

where τ is the time at which 63 percent have failed. Taking logarithms twice gives

ln[−ln(1 − F)] = β ln t − β ln τ.

The word slope means the derivative of the left side with respect to ln t, or with respect to ln V for a ramp. Here it is β. The lifetime depends on voltage as

τ(V) = τ0 (V/V0)^(−n),  (2)

with τ0 the lifetime at a reference voltage V0. Both β and n are assumed independent of voltage. Voltages are in volts and times in seconds.

A percolation model shows where (1) can come from and what "cumulative damage" means. Divide the insulator into N columns, each a stack of m cells reaching from one electrode to the other. Stress turns cells defective at random, and the device breaks when some column is defective from top to bottom. If a fraction λ of the cells is defective, independently of one another, a given column is full with probability λ^m, and the device survives if none of the N columns is full:

1 − F = (1 − λ^m)^N.

Expanding the logarithm for small λ^m,

ln(1 − F) = N ln(1 − λ^m) = −Nλ^m (1 + λ^m/2 + …).

At the characteristic point Nλ^m = 1 the first correction is 1/(2N), relative to the leading term. It is negligible for many columns, so that F = 1 − exp(−Nλ^m). Now let the defective fraction grow at constant voltage as a power a of time,

λ = c (t/τ)^a, with c = N^(−1/m).  (3)

The choice of c defines τ as the time at which Nλ^m = 1. Then Nλ^m = (t/τ)^(am), which is (1) with

β = am.

Equation (3) describes constant voltage. For a varying voltage one needs the growth rate. Differentiating (3),

dλ/dt = (ac/τ)(t/τ)^(a−1),

and eliminating the time through t/τ = (λ/c)^(1/a),

dλ/dt = [ac/τ(V)] (λ/c)^(1−1/a).  (4)

The physical assumption is that (4) holds at every instant with the voltage of that instant. The growth rate then depends on the present damage and the present voltage, and on nothing else in the history. Constant-voltage data alone do not prove this. To integrate (4), use the variable u = (λ/c)^(1/a). By the chain rule,

du/dt = (1/a)(λ/c)^(1/a−1) (1/c) dλ/dt = 1/τ(V),

since the two powers of λ/c cancel, as do the factors a and c. A fresh device has u = 0 (for a > 1, where λ = 0 at all times also solves (4), the growing solution is meant), so at time t

u = D ≡ ∫ dt′/τ(V(t′)), from 0 to t.  (5)

The dimensionless damage D is the stress time measured in lifetimes, each interval being counted with the lifetime at its own voltage. From λ = cD^a follows Nλ^m = D^(am) = D^β, and therefore for any voltage history

F = 1 − exp(−D^β).  (6)

For a linear ramp V = Rt that starts from zero, dt = dv/R, and (2) gives

D = [1/(Rτ0)] ∫ (v/V0)^n dv = V^(n+1) / [(n+1) R τ0 V0^n],  (7)

where the integral runs from 0 to V and converges for n > −1. Let Vc be the voltage at which D = 1. Then Vc^(n+1) = (n+1)Rτ0V0^n. Factoring out V0^(n+1) and taking the root,

Vc = V0 [(n+1)Rτ0/V0]^(1/(n+1)).  (8)

In terms of Vc the damage is D = (V/Vc)^(n+1), and (6) becomes

F(V) = 1 − exp[−(V/Vc)^(β(n+1))].  (9)

The ramp voltages are Weibull distributed with slope β(n+1). The factor n comes from the faster ageing at higher voltage, and the added 1 from the time that passes during the ramp. For n = 0 the voltage does no more than mark the time: the slope is β and Vc = Rτ0. For large n a small increase of voltage covers a large range of ages, so the breakdown voltages crowd together.

The example is in the regime of an ultrathin SiO2 gate oxide, with rough typical values: thickness 2 nm, area 10 μm², temperature 398 K, n = 40, a = 0.6 and m = 2, hence β = 1.2. The lifetime is 1000 s at V0 = 3 V, and the ramp rate is 0.1 V/s. Cells of 1 nm give N = 10⁷ columns, so the defective fraction at D = 1 is N^(−1/2) = 3.2 × 10⁻⁴. The ramp slope is 1.2 × 41 = 49.2. The bracket in (8) is 41 × 0.1 × 1000/3 = 1367, its logarithm is 7.220, and

Vc = 3 V × exp(7.220/41) = 3.578 V.

Solving (9) for the voltage gives V = Vc[−ln(1−F)]^(1/49.2). The 5 and 95 percent points are 3.368 V and 3.658 V, a ratio of 1.09. At a constant 3 V the corresponding times are 84 s and 2495 s, a ratio of 30. The two ratios express the same spread of ages, since the 41st power of the voltage ratio is the time ratio.

This correspondence does not need the Weibull form. Suppose that a device breaks when its damage reaches a critical value D*. At a constant test voltage U it would break at t = D*τ(U) = D*τ0(U/V0)^(−n). On the ramp it would break at the voltage for which (7) equals D*. Inserting that value,

t = V^(n+1) / [(n+1) R U^n].  (10)

Both τ0 and V0 have cancelled. One device cannot be broken twice, but (10) relates the two distributions over a population: that of ln V is that of ln t, shifted and compressed by the factor n + 1. The devices may even differ in V0 or τ0, provided that they share n.

To put a number on this, one needs the standard deviation of ln V. Under (9) the quantity x = (V/Vc)^(β(n+1)) has the exponential distribution of unit mean. Its moments are ⟨x^k⟩ = Γ(1+k), so ln Γ(1+k) generates the cumulants of ln x, and the variance is the second derivative at k = 0, which is Σ 1/j² = π²/6. The standard deviation of ln V is thus π/(√6 × 49.2) = 2.61 percent. Let V0 now vary between devices by 1 percent. By (8) at fixed τ0, Vc is proportional to V0^(n/(n+1)), which adds 0.98 percent in quadrature and raises the spread to 2.78 percent. The fitted ramp slope falls, but the time slope falls in the same proportion: in a sample of 400,000 simulated devices the ratio of the ln t and ln V spreads remained 41.00. When instead n varied with a standard deviation of 2, with V0 and τ0 held common and the constant-voltage test made at V0, the ratio was 39.5. At another test voltage the ratio differs, because the spread of n then also changes the spread of the times: it is about 41.7 at 2.5 V, 41.1 at 3.5 V and 41.7 at 3.6 V. A common n is therefore needed for the ratio to be exactly n + 1. For this spread of n the deviation is a few percent between 2.5 and 3.6 V, and it is small for a test close to the ramp's own breakdown voltage.

The percolation argument was also tested by simulation, with 4000 devices of 2000 columns each, the cells being filled at random and equation (4) integrated numerically at constant voltage and on the ramp. The slopes obtained from the logarithmic spreads were 1.19 and 48.7, against 1.2 and 49.2, within the sampling error of about 1.7 percent. Their ratio was 41.00. It is sharper than either slope because the same critical defect fractions entered both. The largest distance between the simulated cumulative fraction of breakdown voltages and (9) was 0.0095, below the statistical scale 1/√4000 = 0.016.

The steep voltage dependence decides which part of the ramp matters. By (7), the share of the damage at V that was done below V′ is (V′/V)^(n+1). For a device that breaks at Vc, 90 percent of the damage is done above 3.578 V × 0.1^(1/41) = 3.382 V, in the last 2 s of a 36 s ramp. The constant-voltage time that does the same damage at the final voltage is, from (7) and (2),

Dτ(V) = V/[R(n+1)],

or 0.87 s at Vc. The ramp slope thus probes n and β within a few tenths of a volt below breakdown. To predict Vc from a lifetime measured at 3 V, on the other hand, one also needs the total change of the lifetime between the two voltages, which (8) takes from the power law.

The exponent can be found from ramps alone. By (8), at fixed τ0 and V0, Vc is proportional to R^(1/(n+1)). Ten times the ramp rate raises Vc from 3.5777 V to 3.7843 V, and

n + 1 = ln 10 / ln(3.7843/3.5777) = 41.0.

The small voltage change makes this demanding. An error δ in the logarithm of the voltage ratio changes n + 1 by (n+1)²δ/ln 10, in magnitude, which is 730 δ here. If each rate is measured on 100 devices and the means of ln V are compared, δ has a standard deviation of √2 × 0.0261/10 = 0.0037, and n is uncertain by 2.7. A wider range of ramp rates reduces this in inverse proportion to the logarithm of the rate ratio.

The two-rate measurement also removes the need for a power law. Let the damage rate 1/τ(V) be any function of voltage, and write G(V) for its integral from a fixed starting voltage to V, so that D = G(V)/R. With (6), the local ramp slope is

S = β d ln D/d ln V = β d ln G/d ln V.

The characteristic voltage satisfies G(Vc) = R, hence d ln Vc/d ln R = 1/(d ln G/d ln V), taken at Vc. Multiplying,

β = S × d ln Vc/d ln R.  (11)

In the example this is 49.2 × 0.05614/2.3026 = 1.20. Both factors in (11) are local derivatives at Vc. A slope fitted to the whole distribution and a tenfold change of ramp rate only approximate them when the acceleration is not a power law: for the exponential law below, a slope taken from the spread of ln V and ramp rates of 0.1 and 1 V/s give about 1.14 instead of 1.20. Sampling adds to this: with 100 devices at each of the two rates, β from (11) scatters by about 10 percent in the power-law example. The derivation of (11) given here uses cumulative damage and a β that does not depend on voltage. For ramps from zero, (11) also holds under the hazard rule discussed below, where H has the form K(V)/R^β and the same two derivatives again multiply to β.

How much the acceleration law matters is seen by replacing (2) with the exponential law

τ = τ0 exp[−n(V/V0 − 1)],

which has the same lifetime and the same derivative −n of ln τ with respect to ln V at V0. Its damage on the ramp is

D = [V0 e^(−n)/(nRτ0)] [exp(nV/V0) − 1].

With x = nV/V0, and since d ln D/d ln V = x eˣ/(eˣ − 1), the local slope is

S = βx/(1 − e^(−x)).

It grows with voltage, so the breakdown voltages are not Weibull distributed. In the example Vc becomes 3.540 V, and the local slope is 53.8 at 0.95 Vc and 56.6 at Vc. Someone who knew n = 40 from measurements near 3 V and divided 56.6 by 41 would report β = 1.38 instead of 1.20, an error of 15 percent. For a small failure fraction (1) gives t ≈ τF^(1/β). At F = 10⁻⁶ this is 1.0 × 10⁻⁵ τ for β = 1.20 and 4.5 × 10⁻⁵ τ for β = 1.38, so the projected time would be too long by a factor of 4.5 at the same τ. A slope fitted to the whole distribution is somewhat lower than the local one, 55 to 56 depending on the method, which gives β = 1.35 to 1.37 and a factor of 3.5 to 4.3. Equation (11), evaluated with local derivatives, avoids the error because it uses the exponent where the ramp breaks the devices.

A measured slope of β(n+1) does not, conversely, prove that damage accumulates. Consider a different rule with the same constant-voltage behaviour. The hazard, the failure rate of the surviving devices, follows from (1) as βt^(β−1)τ^(−β). Suppose that on the ramp the hazard at time t is given by this expression with the voltage of that moment, as if that voltage had been applied from the beginning. The cumulative hazard H = −ln(1−F) is then

H = ∫ β s^(β−1) [(Rs/V0)^n/τ0]^β ds = [1/(n+1)] τ0^(−β) (R/V0)^(nβ) t^(β(n+1)),

because the integrand is proportional to s^(β(n+1)−1), whose integral brings the factor 1/[β(n+1)]. With t = V/R this becomes

H = [1/(n+1)] [V^(n+1)/(Rτ0V0^n)]^β = (n+1)^(β−1) D^β,

where the last step uses (7). The slope is again β(n+1). The scale differs: H = 1 requires D = (n+1)^(1/β−1), so Vc is multiplied by (n+1)^((1/β−1)/(n+1)). The two rules coincide for β = 1, when the hazard has no memory of age. In the example Vc falls by 54 mV to 3.524 V. Ramps from zero give the same slope and the same dependence of Vc on R under both rules, so such ramps tell them apart only when Vc is predicted from constant-voltage data. The critical damage differs by a factor 41^(−1/6) = 0.54. With n known, the lifetime must therefore be known to clearly better than a factor of two.

Two features of real ramps also change the slope or the scale. If the ramp starts at Vs instead of zero, the lower limit of (7) changes, D is proportional to V^(n+1) − Vs^(n+1), and differentiation gives

S = β(n+1) / [1 − (Vs/V)^(n+1)].

A start at 3.3 V leaves the slope near Vc at 51.1 but raises it to 86.8 at 3.368 V, so the Weibull plot bends in its lower tail, the part from which small failure fractions are extrapolated. To keep the correction below 1 percent at 3.368 V, the start must lie below 3.368 V × 0.01^(1/41) = 3.01 V.

An instrument may also raise the voltage in steps ΔV, each held for ΔV/R. The damage after k levels contains the sum of j^n from j = 1 to k instead of the integral k^(n+1)/(n+1). The trapezoidal rule turns the sum into the integral plus half the last term. On each unit interval the rule exceeds the integral by one twelfth of the second derivative, to leading order, and these excesses add up to nk^(n−1)/12. Dividing by the integral,

D(steps)/D(ramp) ≈ 1 + (n+1)/(2k) + n(n+1)/(12k²).

With 20 mV steps, Vc lies near level k = 179, and the ratio is 1 + 0.1145 + 0.0043 = 1.119. The steps do 12 percent more damage because each level is reached at once and then held. Since D varies as the 41st power of V, the curve of the cumulative failed fraction, read at the end of each level, moves down by 0.27 percent, or 10 mV, which is half a step. A device that breaks during a level is recorded at that level, however, and this rounds its voltage up by about half a step, so the mean of the recorded voltages is almost unshifted (by about 0.2 mV here). The slope is 49.07, hardly changed, because the extra damage is nearly the same factor at neighbouring levels.

Beside a real gate oxide, the numbers should be read as follows. An exponent of about 40 and a time slope near 1 are typical of oxides this thin, as rough values. The quotient Vc/thickness, 17.9 MV/cm, is high beside the rough 10 MV/cm at which thicker oxides break, and it overstates the oxide field, since part of the gate voltage drops in the electrodes. Real devices also leak, so not all the applied voltage reaches the oxide. A rough estimate treats electrons tunnelling through a triangular barrier of height φ = 3.1 eV in a field E, with effective mass M = 0.42 electron masses. The exponent is twice the integral of the decay constant up to the point x = φ/(eE) where the barrier ends:

2∫ √[2M(φ − eEx)] dx/ħ = 4√(2M) φ^(3/2)/(3ħeE) = 13.5.

With the Fowler–Nordheim prefactor e³E²m_e/(8πhφM), where m_e is the free-electron mass, and the whole gate voltage placed across the oxide, the current density at Vc is about 500 A/cm², or about 50 μA for the device. This figure is very sensitive to the field: with 3.1 V across the oxide the same formula gives about 50 A/cm², and at lower oxide voltages the barrier is no longer triangular. The formula also leaves out the confinement of the electrons at the silicon surface, which raises their energy, lowers the effective barrier and so increases the current. The overstated field and the neglected confinement act in opposite directions, so the figure is only a rough scale. Across an assumed series resistance of 100 Ω a current of 50 μA drops 5 mV. The calculated Vc rises by less, about 4 mV, because the growing drop slows the ramp inside the device and gives the damage more time. The slope falls by one or two percent. The dissipated power P is about 0.2 mW. If it all enters a thick silicon substrate of conductivity κ = 100 W/(m K) through a disc of uniform temperature, with the device's area and radius r, it heats the disc by P/(4κr), about 0.3 K. With an activation energy of 0.7 eV this speeds the damage by about 1 percent and lowers Vc by at most about 0.03 percent. For these numbers, leakage and heating matter much less to the inferred β than the choice of acceleration law or a late start of the ramp.

If damage accumulates as assumed and β does not depend on voltage, the ramp can thus replace the constant-voltage test for finding β when it starts low enough, when the devices share one voltage exponent, and when that exponent is measured at the ramp's own breakdown voltages. For real devices two further conditions apply. In oxides this thin the first breakdown can be soft, with a current that grows only gradually, so both tests must detect the same event. Devices that fail early from gross defects form a separate population and must be analysed apart. The numerical output lists the main values used here.

Calculated quantities

```
voltage exponent n: 40; growth exponent a: 0.6
cells per column m: 2; time slope beta: 1.20
reference voltage V0: 3.0 V; lifetime tau0: 1000 s
ramp rate: 0.1 V/s; temperature: 398 K
thickness: 2.0 nm; area: 10 um^2
cell size: 1.0 nm; columns: 1.00e+07
defective fraction at D = 1: 3.16e-04
ramp slope beta(n+1): 49.2
ramp scale Vc: 3.5777 V; Vc/thickness: 17.9 MV/cm
ramp 5, 50, 95 percent: 3.368, 3.551, 3.658 V
time at V0, 5, 50, 95 percent: 84.1, 737, 2495 s
ramp duration to Vc: 35.8 s
equivalent time at Vc: 0.873 s
90 percent of damage at Vc is done above: 3.382 V
Vc at ten times the ramp rate: 3.7843 V
n recovered from two ramp rates: 40.000
Monte Carlo devices: 4000; columns in each: 2000
Monte Carlo time slope: 1.188; ramp slope: 48.70
Monte Carlo slope ratio: 40.999
Monte Carlo largest distance from ramp law: 0.0095
added hazards: Vc = 3.5241 V, same slope
added hazards: shift of Vc = -53.6 mV
exponential law: Vc = 3.5397 V
exponential law local slope at 0.95 Vc and Vc: 53.8, 56.6
late start voltage: 3.3 V
late start local slope at 3.368 V: 86.8
late start local slope at 3.578 V: 51.1
staircase step: 20 mV; level number near Vc: 179
staircase damage / ramp damage: 1.1188
staircase shift of Vc: -9.8 mV
staircase local slope: 49.07
std of ln V, identical devices: 2.61 percent
assumed V0 spread: 1.0 percent
std of ln V with V0 spread: 2.78 percent
ratio of ln t to ln V spreads, V0 spread: 41.00
ratio of the spreads, n spread of 2: 39.51
barrier: 3.1 eV; oxide mass: 0.42 m_e
tunnelling exponent at Vc: 13.51
tunnelling current density at Vc: 516 A/cm^2
tunnelling current at Vc: 51.6 uA
series resistance: 100 ohm; drop at Vc: 5.2 mV
series resistance shift of Vc: 3.7 mV
series resistance local slope: 48.47
silicon conductivity: 100 W/(m K)
self-heating at Vc: 0.26 K
activation energy: 0.7 eV; damage speed-up by heating: 1.0133
```
